# Does a dipole layer on a monolayer dope it?: a program that tests the result

```python
# RESULT UNDER TEST
# A uniform neutral dipole layer on one face of an isolated sheet changes the
# work function of that face by -S, S = e^2 p/(eps0 A), and adds no carriers.
# With a wired gate, the carrier density n obeys
#   Ec - EF = W - chi + s + e^2 n/C,   n = g kT ln(1 + exp(-(Ec-EF)/kT)),
# s = -S: upward dipole between lower gate and sheet; s = 0: dipole on the
# face away from the gate; s = +S: upward dipole between sheet and upper gate.
# p: dipole moment / e, A: area per dipole, W: gate work function,
# chi: sheet affinity, g: band density of states, C: capacitance per area.
# Internal units: eV, nm, elementary charge. Energies are electron energies.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, ellipkm1

E2 = sc.e / sc.epsilon_0 * 1e9                    # e^2/eps0, eV nm
HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/2m0, eV nm^2
KB = sc.k / sc.e
DEBYE = 1e-21 / sc.c / sc.e * 1e9                 # one debye in e nm
TO_CM2 = 1e14

# Round model parameters
chi, gap, mass, valleys = 4.2, 1.8, 0.5, 2
W, temp = 4.5, 300.0
p_debye, a, height, d_sep = 1.0, 0.8, 0.5, 0.2
t_ox, k_ox, spacer = 5.0, 20.0, 1.0
radius = 5000.0
p = p_debye * DEBYE
S = E2 * p / a**2
g = 2 * valleys * mass / (4 * np.pi * HB)
inv_c = E2 * (t_ox / k_ox + spacer)
kt = KB * temp

# 1. Self-consistent slab: one filled band, fixed electron number
z = np.linspace(-1.6, 1.6, 641)
dz = z[1] - z[0]
kernel = 0.5 * E2 * np.abs(z[:, None] - z[None, :]) * dz
n_band = 10.0


def gauss(center, width):
    return np.exp(-0.5 * ((z - center) / width)**2) / (
        width * np.sqrt(2 * np.pi))


def slab(center=None):
    external = np.zeros_like(z)
    if center is not None:
        external = p / a**2 / d_sep * (
            gauss(center + d_sep / 2, 0.03)
            - gauss(center - d_sep / 2, 0.03))
    background = n_band * gauss(0, 0.1)
    core = -8.0 * np.exp(-0.5 * (z / 0.2)**2)
    v = kernel @ external
    for _ in range(1500):
        level, psi = eigh_tridiagonal(
            2 * HB / dz**2 + core + v,
            np.full(len(z) - 1, -HB / dz**2),
            select='i', select_range=(0, 0))
        density = n_band * psi[:, 0]**2 / dz
        new_v = kernel @ (background + external - density)
        error = np.max(np.abs(new_v - v))
        v = v + 0.2 * (new_v - v)
        if error < 1e-9:
            break
    assert error < 1e-9
    return v[-1] - level[0], v[0] - level[0], density


top0, bottom0, density0 = slab()
top1, bottom1, density1 = slab(1.0)
top2, bottom2, density2 = slab(0.2)
density_change = np.max(np.abs(density1 - density0)) / density0.max()
assert abs(top1 - top0 + S) < 1e-4
assert abs(bottom1 - bottom0) < 1e-4
assert density_change < 1e-4
net_overlap = bottom2 - top2
assert net_overlap < 0.99 * S

# 2. Explicit sum over a finite square patch of point dipoles
half_count = 150
sites = np.arange(-half_count, half_count + 1) * a
sx, sy = np.meshgrid(sites, sites)


def dipole_sum(x, y, px, py):
    r2 = (x - px)**2 + (y - py)**2 + height**2
    return E2 * p * height / (4 * np.pi) * np.sum(r2**-1.5)


def corrugation(x, y):
    total = 0.0
    for i in range(-8, 9):
        for j in range(-8, 9):
            if i or j:
                q = 2 * np.pi / a
                total += np.exp(-q * np.hypot(i, j) * height) * np.cos(
                    q * (i * x + j * y))
    return total


def corner_angle(b, c):
    return np.arctan(b * c / (height * np.sqrt(b*b + c*c + height**2)))


half_side = (half_count + 0.5) * a
u_center = dipole_sum(0, 0, sx, sy)
u_edge = dipole_sum(half_side, 0, sx, sy)
f_center = S / 2 * (4 * corner_angle(half_side, half_side)
                    / (2 * np.pi) + corrugation(0, 0))
f_edge = S / 2 * (2 * corner_angle(2 * half_side, half_side)
                  / (2 * np.pi) + 0.5 * corrugation(a / 2, 0))
assert abs(u_center / f_center - 1) < 1e-4
assert abs(u_edge / f_edge - 1) < 1e-3
ripple_max = S / 2 * corrugation(0, 0)
ripple_min = S / 2 * corrugation(a / 2, a / 2)

# 3. Gapped tight-binding flake below a patch of the same size
side, bond, hop = 24, 0.2, 0.5
hamiltonian = np.zeros((side**2, side**2))
u_flake = np.zeros(side**2)
patch = (np.arange(6) - 2.5) * a
px, py = np.meshgrid(patch, patch)
for i in range(side):
    for j in range(side):
        k = i * side + j
        hamiltonian[k, k] = gap / 2 * (-1)**(i + j)
        if i + 1 < side:
            hamiltonian[k, k + side] = hamiltonian[k + side, k] = -hop
        if j + 1 < side:
            hamiltonian[k, k + 1] = hamiltonian[k + 1, k] = -hop
        u_flake[k] = dipole_sum((i - (side - 1) / 2) * bond,
                                (j - (side - 1) / 2) * bond, px, py)


def flake_gap(strength):
    levels = np.linalg.eigvalsh(hamiltonian + np.diag(strength * u_flake))
    return levels[side**2 // 2] - levels[side**2 // 2 - 1]


gap_before, gap_after, gap_strong = [flake_gap(x) for x in (0, 1, 20)]
u_range = np.ptp(u_flake)
assert abs(gap_before - gap) < 1e-8
assert gap_after >= gap_before - u_range - 1e-10
assert u_range < gap and gap_after > 0.5 * gap
assert gap_strong < 0.3


# 4. Wired gate: equilibrium equation against minimum of the free energy
def carriers(gate_work, shift, thermal):
    def density(mu):
        return g * thermal * np.logaddexp(0, mu / thermal)
    mu = brentq(lambda m: gate_work - chi + shift
                + inv_c * density(m) + m, -4, 4, xtol=1e-13)
    return density(mu), mu


nodes, weights = np.polynomial.legendre.leggauss(240)
x_energy = 40 * (nodes + 1)
weights = 40 * weights
sigma = p / a**2 / d_sep
side_gap = (spacer - d_sep) / 2


def field_energy(n, place):
    if place == 'below':
        charge = [n, 0, -sigma, sigma, -n]
        thick = [t_ox, side_gap, d_sep, side_gap]
        kappa = [k_ox, 1, 1, 1]
    elif place == 'outer':
        charge = [n, 0, -n, -sigma, sigma]
        thick = [t_ox, spacer, side_gap, d_sep]
        kappa = [k_ox, 1, 1, 1]
    else:
        charge = [-n, -sigma, sigma, 0, n]
        thick = [side_gap, d_sep, side_gap, t_ox]
        kappa = [1, 1, 1, k_ox]
    displacement = np.cumsum(charge)[:-1]
    return E2 / 2 * np.sum(displacement**2 * np.array(thick)
                           / np.array(kappa))


def band_state(xi):
    f = expit(xi - x_energy)
    hole = expit(x_energy - xi)
    n = g * kt * np.sum(weights * f)
    free = g * kt**2 * np.sum(weights * (
        x_energy * f + f * np.log(f) + hole * np.log(hole)))
    return n, free


def minimum_density(gate_work, place):
    def total(xi):
        n, free = band_state(xi)
        return free + n * (gate_work - chi) + field_energy(n, place)
    best = minimize_scalar(total, bounds=(-16, 5), method='bounded',
                           options={'xatol': 1e-9})
    return band_state(best.x)[0]


shifts = {'below': -S, 'outer': 0.0, 'above': S}
worst = 0.0
for gate_work, place in [(3.6, 'below'), (3.6, 'outer'), (3.6, 'above'),
                         (W, 'below'), (W, 'outer')]:
    direct = minimum_density(gate_work, place)
    derived = carriers(gate_work, shifts[place], kt)[0]
    worst = max(worst, abs(direct / derived - 1))
assert worst < 1e-3

n_below, mu_below = carriers(W, -S, kt)
n_outer, mu_outer = carriers(W, 0, kt)
n_above, mu_above = carriers(W, S, kt)
n_hot = carriers(W, -S, KB * 400)[0]
n_intrinsic = g * kt * np.log1p(np.exp(-gap / (2 * kt)))
holes_below = g * kt * np.exp(-(mu_below + gap) / kt)
holes_above = g * kt * np.exp(-(mu_above + gap) / kt)
boltzmann_excess = g * kt * np.exp(mu_below / kt) / n_below - 1
assert n_below > 1000 * n_outer and n_above < n_outer
assert holes_below < 1e-6 * n_below


# 5. Disc capacitance: its charge profile must give a constant potential
def disc_potential(r):
    def ring(t):
        s = np.sin(t)
        return 4 * s * ellipkm1(((r - s) / (r + s))**2) / (
            (r + s) * 8 * np.pi**2)
    split = np.arcsin(r)
    return quad(ring, 0, split)[0] + quad(ring, split, np.pi / 2)[0]


for r in (0.2, 0.5, 0.8):
    assert abs(disc_potential(r) - 1 / 8) < 1e-6
n_remote = 8 * (S / 2) / (np.pi * radius * E2)

# 6. Tunnelling into a floating sheet: ideal two-layer barrier
barrier_ox, mass_ox, metal_energy, sheet_width = 2.0, 0.2, 5.0, 0.6
k_left = np.sqrt(metal_energy / HB)
k_right = np.pi / sheet_width
psi_value, flux_value, exponent = 1.0 + 0j, 1j * k_right, 0.0
for barrier, m, thickness in [(W, 1.0, spacer),
                              (barrier_ox, mass_ox, t_ox)]:
    decay = np.sqrt(m * barrier / HB)
    ch, sh = np.cosh(decay * thickness), np.sinh(decay * thickness)
    psi_value, flux_value = (
        psi_value * ch - m / decay * flux_value * sh,
        flux_value * ch - decay / m * psi_value * sh)
    exponent += 2 * decay * thickness
incoming = (psi_value + flux_value / (1j * k_left)) / 2
transmission = k_right / k_left / abs(incoming)**2
assert abs(np.log(transmission) + exponent) < 0.1 * exponent
speed = sc.hbar * k_right * 1e9 / sc.m_e
attempt = speed / (2 * sheet_width * 1e-9)
fill_time = 1 / (attempt * transmission)

phi = chi + gap / 2
print(f'Sheet affinity: {chi:.2f} eV; gap: {gap:.2f} eV')
print(f'Band mass: {mass:.2f} m0; valleys: {valleys}')
print(f'Temperature: {temp:.0f} K; kT: {kt:.5f} eV')
print(f'Band density of states: {g:.3f} /(eV nm^2)')
print(f'Dipole: {p_debye:.2f} D = {p:.5f} e nm')
print(f'Dipole lattice constant: {a:.2f} nm')
print(f'Dipole height from sheet: {height:.2f} nm')
print(f'Dipole charge separation: {d_sep:.2f} nm')
print(f'e^2/eps0: {E2:.4f} eV nm')
print(f'Dipole energy step S: {S:.4f} eV')
print(f'Isolated work function, bare: {phi:.3f} eV')
print(f'Isolated work function, dipole face: {phi-S:.3f} eV')
print(f'Isolated work function, other face: {phi:.3f} eV')
print(f'Isolated thermal electrons: {n_intrinsic*TO_CM2:.2e} cm^-2')
print(f'Slab test, top change: {top1-top0:.5f} eV')
print(f'Slab test, bottom change: {bottom1-bottom0:.2e} eV')
print(f'Slab test, relative density change: {density_change:.2e}')
print(f'Overlapping layer, net step: {net_overlap:.4f} eV')
print(f'Corrugation maximum: {1000*ripple_max:.2f} meV')
print(f'Corrugation minimum: {1000*ripple_min:.2f} meV')
print(f'Large patch half side: {half_side:.1f} nm')
print(f'Large patch, energy at centre: {u_center:.4f} eV')
print(f'Large patch, energy at edge: {u_edge:.4f} eV')
print(f'Flake: {side} x {side} sites, spacing {bond:.2f} nm')
print(f'Flake hopping: {hop:.2f} eV')
print(f'Flake gap before dipoles: {gap_before:.4f} eV')
print(f'Flake gap with dipoles: {gap_after:.4f} eV')
print(f'Flake potential range: {u_range:.4f} eV')
print(f'Flake gap, dipoles 20 times stronger: {gap_strong:.4f} eV')
print(f'Gate work function: {W:.2f} eV')
print(f'Oxide: {t_ox:.1f} nm, relative permittivity {k_ox:.0f}')
print(f'Spacer: {spacer:.1f} nm, relative permittivity 1')
print(f'Charging coefficient e^2/C: {inv_c:.3f} eV nm^2')
print(f'n, dipole between lower gate and sheet: {n_below*TO_CM2:.3e} cm^-2')
print(f'n, dipole away from gate: {n_outer*TO_CM2:.3e} cm^-2')
print(f'n, dipole between sheet and upper gate: {n_above*TO_CM2:.2e} cm^-2')
print(f'Ec-EF, same three cases: {-mu_below:.4f}, {-mu_outer:.4f}, '
      f'{-mu_above:.4f} eV')
print(f'Charging energy, first case: {inv_c*n_below:.4f} eV')
print(f'Free-energy test, worst relative error: {worst:.1e}')
print(f'Holes, first case: {holes_below*TO_CM2:.2e} cm^-2')
print(f'Holes, upper-gate case: {holes_above*TO_CM2:.2e} cm^-2')
print(f'Boltzmann excess at same EF: {100*boltzmann_excess:.2f} percent')
print(f'n, first case at 400 K: {n_hot*TO_CM2:.3e} cm^-2')
print(f'Transfer field in spacer: {10*E2*n_below:.3f} MV/cm')
print(f'Transfer field in oxide: {10*E2*n_below/k_ox:.3f} MV/cm')
print(f'Dipole internal field: {10*S/d_sep:.2f} MV/cm')
print(f'Disc radius: {radius/1000:.1f} um')
print(f'Remote-charging bound: {n_remote*TO_CM2:.2e} cm^-2')
print(f'Oxide tunnel barrier: {barrier_ox:.1f} eV; mass {mass_ox:.1f} m0')
print(f'Metal band energy: {metal_energy:.1f} eV')
print(f'Sheet width for tunnelling: {sheet_width:.1f} nm')
print(f'Tunnel exponent: {exponent:.2f}')
print(f'Tunnel transmission: {transmission:.2e}')
print(f'Attempt rate: {attempt:.2e} 1/s')
print(f'Ideal-barrier time to fill one state at gate EF: {fill_time:.1e} s')
print('all tests passed')
```

It prints:

```
Sheet affinity: 4.20 eV; gap: 1.80 eV
Band mass: 0.50 m0; valleys: 2
Temperature: 300 K; kT: 0.02585 eV
Band density of states: 4.177 /(eV nm^2)
Dipole: 1.00 D = 0.02082 e nm
Dipole lattice constant: 0.80 nm
Dipole height from sheet: 0.50 nm
Dipole charge separation: 0.20 nm
e^2/eps0: 18.0951 eV nm
Dipole energy step S: 0.5886 eV
Isolated work function, bare: 5.100 eV
Isolated work function, dipole face: 4.511 eV
Isolated work function, other face: 5.100 eV
Isolated thermal electrons: 8.20e-03 cm^-2
Slab test, top change: -0.58864 eV
Slab test, bottom change: -1.20e-10 eV
Slab test, relative density change: 2.10e-10
Overlapping layer, net step: 0.3925 eV
Corrugation maximum: 28.61 meV
Corrugation minimum: -18.52 meV
Large patch half side: 120.4 nm
Large patch, energy at centre: 0.3218 eV
Large patch, energy at edge: 0.1447 eV
Flake: 24 x 24 sites, spacing 0.20 nm
Flake hopping: 0.50 eV
Flake gap before dipoles: 1.8000 eV
Flake gap with dipoles: 1.7089 eV
Flake potential range: 0.1718 eV
Flake gap, dipoles 20 times stronger: 0.0226 eV
Gate work function: 4.50 eV
Oxide: 5.0 nm, relative permittivity 20
Spacer: 1.0 nm, relative permittivity 1
Charging coefficient e^2/C: 22.619 eV nm^2
n, dipole between lower gate and sheet: 1.494e+12 cm^-2
n, dipole away from gate: 9.845e+07 cm^-2
n, dipole between sheet and upper gate: 1.27e-02 cm^-2
Ec-EF, same three cases: 0.0493, 0.3000, 0.8886 eV
Charging energy, first case: 0.3380 eV
Free-energy test, worst relative error: 2.8e-07
Holes, first case: 4.20e-17 cm^-2
Holes, upper-gate case: 5.29e-03 cm^-2
Boltzmann excess at same EF: 7.25 percent
n, first case at 400 K: 1.602e+12 cm^-2
Transfer field in spacer: 2.704 MV/cm
Transfer field in oxide: 0.135 MV/cm
Dipole internal field: 29.43 MV/cm
Disc radius: 5.0 um
Remote-charging bound: 8.28e+08 cm^-2
Oxide tunnel barrier: 2.0 eV; mass 0.2 m0
Metal band energy: 5.0 eV
Sheet width for tunnelling: 0.6 nm
Tunnel exponent: 54.14
Tunnel transmission: 8.73e-24
Attempt rate: 5.05e+14 1/s
Ideal-barrier time to fill one state at gate EF: 2.3e+08 s
all tests passed
```
